**Gaussian splitting of donor potentials: safe width and residual collision rate**

The program tests a scheme in which each ionized donor is a Gaussian mesh charge of width a, and the rest of its potential enters as a collision rate with weight (1−g²)|V|², where g = exp(−q²a²/2) and V is the screened donor potential. The safe width a* limits the linearly screened well to w kT; l is the Coulomb length and κ the inverse Debye length. It asserts that the closed-form depth agrees with a radial finite-volume solution, and that the nonlinear self-consistent field never exceeds the linear one, for one donor and for a random three-dimensional box. It also asserts the lattice Green function, the mesh error h²/(20a²), the growth of trapping as a Gaussian narrows in proportion to the mesh spacing, with its unscreened depth matched to that of a point donor on the mesh, and the potential variance against random placements. The scattering integrals are compared with quadrature, with a golden-rule calculation from the real-space potential, and with Newtonian trajectories at 100 kT. For the model parameters at 10¹⁸ cm⁻³ the output gives a* = 2.08 nm, and, for one random arrangement in the box, trapped fractions of 0.07% for smeared donors and 49% for point donors. The first varies strongly between arrangements and can exceed 1%. The second rests on Boltzmann statistics at local densities far above the effective band density, where they no longer hold. In an estimate with golden-rule rates and linear screening, adding the full collision rate to the mesh field lowers the impurity-limited mobility from about 1850 to 1470 cm²/(V s), while omitting the cross term raises it to about 2640 cm²/(V s).

## Numerical verification

```python
"""Long-range / short-range splitting of ionized-donor potentials.

Result under test: a donor smeared into a Gaussian of width a has a screened
well of central depth (in kT)
    l*( sqrt(2/pi)/a - kappa*exp(kappa^2 a^2/2)*erfc(kappa a/sqrt 2) ),
an upper bound on the nonlinear self-consistent depth. For weak
scattering in a linearly screened well, with 2ka well above one (k: wave
number), particles moving in the smeared field already relax momentum with
weight g^2 |V|^2, g = exp(-q^2 a^2/2), so an added collision rate must then
carry (1-g^2)|V|^2. The nonlinear self-consistent field relaxes less.
l: Coulomb length e^2/(4 pi eps kT); kappa: inverse Debye length;
V: screened donor potential; w: allowed well depth in kT.
Lengths are in nm and energies in kT unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, erfcx, exp1, gammainc, i0e

# ---------------------------------------------------------------- parameters
eps_r, mass_ratio, valleys, temperature = 12.0, 0.25, 6, 300.0
density_cm3, w = 1e18, 1.0
kT = sc.k * temperature
mass = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
N = density_cm3 * 1e-21
l = sc.e**2 / (4 * np.pi * eps * kT) * 1e9
kappa = np.sqrt(4 * np.pi * l * N)
band_density = 2 * valleys * (mass * kT / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
binding = mass * sc.e**4 / (2 * (4 * np.pi * eps)**2 * sc.hbar**2)


def linear_depth(a, kap):
    return l * (np.sqrt(2 / np.pi) / a - kap * erfcx(kap * a / np.sqrt(2)))


def safe_width(kap):
    return brentq(lambda a: linear_depth(a, kap) - w, 0.01, 100.0)


def screened_well(r, a):
    """Linearly screened well depth of one Gaussian donor at distance r."""
    inner = np.exp(-kappa * r) * erfc((kappa * a - r / a) / np.sqrt(2))
    outer = np.exp(kappa * r) * erfc((kappa * a + r / a) / np.sqrt(2))
    return l * np.exp((kappa * a)**2 / 2) * (inner - outer) / (2 * r)


a_star = safe_width(kappa)

# ------------------------------------- radial finite-volume field of one donor


def radial_field(a, nonlinear):
    radius, cells = 15 / kappa, 2000
    t = np.linspace(0, np.arcsinh(2 * radius / a), cells + 1)
    face = 0.5 * a * np.sinh(t)
    centre = 0.5 * a * np.sinh(0.5 * (t[1:] + t[:-1]))
    volume = 4 * np.pi / 3 * np.diff(face**3)
    source = 4 * np.pi * l * np.diff(gammainc(1.5, face**2 / (2 * a * a)))
    link = 4 * np.pi * face[1:-1]**2 / np.diff(centre)
    edge = 4 * np.pi * radius**2 / (radius - centre[-1])
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += edge
    band = np.zeros((3, cells))
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1] = diagonal + kappa**2 * volume
    u = solve_banded((1, 1), band, source)
    if not nonlinear:
        return centre, volume, u
    for _ in range(300):
        growth = np.exp(u)
        # Newton system written for the new field itself
        band[1] = diagonal + kappa**2 * volume * growth
        rhs = source + kappa**2 * volume * (growth * u - growth + 1)
        new = solve_banded((1, 1), band, rhs)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-8:
            return centre, volume, u
    raise RuntimeError("radial Newton iteration did not converge")


def trapped_per_donor(volume, u):
    return N * np.sum(volume * np.exp(u) * gammainc(1.5, np.maximum(u - w, 0)))


centre, volume, u_lin = radial_field(a_star, False)
assert abs(u_lin[0] / linear_depth(a_star, kappa) - 1) < 1e-3
for r in (0.5, 2.0, 6.0, 15.0):
    numeric = np.interp(r, centre, u_lin)
    assert abs(numeric / screened_well(r, a_star) - 1) < 3e-3
_, volume, u_self = radial_field(a_star, True)
assert np.all(u_self <= u_lin + 1e-8) and u_self[0] < w
self_depth = u_self[0]

# --------------------------------------------- point charge on a cubic lattice


def lattice_symbol(n):
    c = 2 - 2 * np.cos(2 * np.pi * np.fft.fftfreq(n))
    return c[:, None, None] + c[None, :, None] + c[None, None, :]


def periodic_green(n):
    s = lattice_symbol(n).ravel()[1:]
    return np.sum(1 / s) / n**3


green0 = (quad(lambda t: i0e(2 * t)**3, 0, 50, limit=200)[0]
          + quad(lambda t: i0e(2 * t)**3, 50, np.inf, limit=200)[0])
assert abs(2 * periodic_green(64) - periodic_green(32) - green0) < 1e-4
width_per_h = np.sqrt(2 / np.pi) / (4 * np.pi * green0)

# mesh error of the Gaussian well, with a = 1 and h = 1/2
n_test, h_test = 64, 0.5
q1 = 2 * np.pi * np.fft.fftfreq(n_test, h_test)
q2 = (q1[:, None, None]**2 + q1[None, :, None]**2 + q1**2).ravel()[1:]
symbol = lattice_symbol(n_test).ravel()[1:] / h_test**2
excess = np.sum(np.exp(-q2 / 2) * (1 / symbol - 1 / q2)) / (n_test * h_test)**3
mesh_error = excess / (np.sqrt(2 / np.pi) / (4 * np.pi))
assert abs(mesh_error / (h_test**2 / 20) - 1) < 0.05

spacings = [2.0, 1.0, 0.5, 0.25]
trapped = []
for h in spacings:
    _, vol_h, u_h = radial_field(width_per_h * h, True)
    trapped.append(trapped_per_donor(vol_h, u_h))
assert np.all(np.diff(trapped) > 0)

# --------------------------------------------------- random donors in a 3D box
donors, n = 32, 32
box = (donors / N)**(1 / 3)
h_box = box / n
lam = lattice_symbol(n)[:, :, :n // 2 + 1] / h_box**2
rng = np.random.default_rng(7)
nodes = np.arange(n) * h_box


def laplace(u):
    """Minus the seven-point Laplacian, periodic."""
    return irfftn(lam * rfftn(u), s=(n, n, n))


def screened_solve(f):
    return irfftn(rfftn(f) / (lam + kappa**2), s=(n, n, n))


def smeared_source(sites, a):
    weights = []
    for axis in range(3):
        d = nodes[None, :] - sites[:, axis][:, None]
        d -= box * np.round(d / box)
        g = np.exp(-d**2 / (2 * a * a))
        weights.append(g / g.sum(axis=1, keepdims=True))
    count = np.einsum('mi,mj,mk->ijk', *weights)
    return 4 * np.pi * l * (count / h_box**3 - N)


def point_source(sites):
    count = np.zeros((n, n, n))
    index = np.round(sites / h_box).astype(int) % n
    np.add.at(count, tuple(index.T), 1.0)
    return 4 * np.pi * l * (count / h_box**3 - N)


def self_consistent(source):
    u = np.minimum(screened_solve(source), 7.0)
    for _ in range(60):
        stiffness = kappa**2 * np.exp(u)
        res = source - laplace(u) - stiffness + kappa**2
        if np.max(np.abs(res)) < 1e-8 * np.max(np.abs(source)):
            return u
        step = np.zeros_like(u)
        z = screened_solve(res)
        p, rz = z.copy(), np.sum(res * z)
        target = 1e-6 * np.linalg.norm(res)
        for _ in range(500):
            ap = laplace(p) + stiffness * p
            alpha = rz / np.sum(p * ap)
            step += alpha * p
            res = res - alpha * ap
            if np.linalg.norm(res) < target:
                break
            z = screened_solve(res)
            rz_new = np.sum(res * z)
            p = z + rz_new / rz * p
            rz = rz_new
        u = u + step
    raise RuntimeError("box Newton iteration did not converge")


sites = rng.random((donors, 3)) * box
box_result = {}
for label, source in (("smeared", smeared_source(sites, a_star)),
                      ("point", point_source(sites))):
    u_box = self_consistent(source)
    assert np.all(u_box <= screened_solve(source) + 1e-6)
    fraction = np.mean(np.exp(u_box) * gammainc(1.5, np.maximum(u_box - w, 0)))
    box_result[label] = (u_box.max(), fraction)
assert box_result["point"][1] > 5 * box_result["smeared"][1]

# variance of the linearly screened mesh potential
variance = N * (4 * np.pi * l)**2 / (2 * np.pi**2) * quad(
    lambda q: q**2 * np.exp(-(q * a_star)**2) / (q**2 + kappa**2)**2,
    0, np.inf)[0]
point_variance = kappa * l / 2
sampled = np.mean([np.var(screened_solve(smeared_source(
    rng.random((donors, 3)) * box, a_star))) for _ in range(120)])
# a neutral periodic box lacks the q = 0 term, which equals 1/donors
assert abs((sampled + 1 / donors) / variance - 1) < 0.10

# ----------------------------------------------------------- scattering shares


def wave_number(energy):
    return np.sqrt(2 * mass * energy * kT) / sc.hbar * 1e-9


def weighted_integral(k, b):
    """Integral of q^3 exp(-q^2 b^2)/(q^2+kappa^2)^2 from 0 to 2k."""
    top, x = 4 * k**2, (kappa * b)**2
    j = np.exp(x) * (exp1(x) - exp1(x + top * b * b))
    return 0.5 * ((1 + x) * j - 1
                  + kappa**2 * np.exp(-top * b * b) / (top + kappa**2))


def shares(energy):
    k = wave_number(energy)
    beta = 4 * k**2 / kappa**2
    total = 0.5 * (np.log1p(beta) - beta / (1 + beta))
    mesh = weighted_integral(k, a_star)
    single = weighted_integral(k, a_star / np.sqrt(2))
    return total, mesh, total - 2 * single + mesh, 2 * (single - mesh)


e_ref = 3.0
k_ref = wave_number(e_ref)
total, mesh, short, cross = shares(e_ref)
short_direct = quad(lambda q: q**3 * (1 - np.exp(-(q * a_star)**2 / 2))**2
                    / (q**2 + kappa**2)**2, 0, 2 * k_ref)[0]
total_direct = quad(lambda q: q**3 / (q**2 + kappa**2)**2, 0, 2 * k_ref)[0]
assert abs(short / short_direct - 1) < 1e-7
assert abs(total / total_direct - 1) < 1e-7


def collision_rate(energy, integral):
    speed = np.sqrt(2 * energy * kT / mass)
    cross_section = np.pi * (l * 1e-9)**2 * integral / energy**2
    return N * 1e27 * speed * cross_section


# golden rule in SI units, from the real-space potential and an angular integral
r_grid = np.linspace(1e-4, 120, 12001)
well_grid = screened_well(r_grid, a_star)
cosine, weight = np.polynomial.legendre.leggauss(60)
q_angle = k_ref * np.sqrt(2 * (1 - cosine))
V_q = np.array([4 * np.pi / q * simpson(r_grid * well_grid * np.sin(q * r_grid),
                                        x=r_grid) for q in q_angle])
V_SI = V_q * kT * 1e-27
golden = (N * 1e27 * mass * k_ref * 1e9 / (2 * np.pi * sc.hbar**3)
          * np.sum(weight * (1 - cosine) * V_SI**2))
assert abs(golden / collision_rate(e_ref, mesh) - 1) < 1e-3

# Newtonian trajectories through the linearly screened smeared well
slope = CubicSpline(r_grid, well_grid).derivative()


def trajectory_integral(energy):
    """Classical transport cross-section divided by pi l^2 / energy^2."""
    db, start = 0.1, 60.0
    b = np.arange(0.5 * db, 45, db)
    x, y = np.full_like(b, -start), b.copy()
    vx, vy = np.full_like(b, np.sqrt(2 * energy)), np.zeros_like(b)
    dt = 0.1 / np.sqrt(2 * energy)

    def force(x, y):
        r = np.hypot(x, y)
        f = slope(r) / r
        return f * x, f * y

    fx, fy = force(x, y)
    for _ in range(int(2 * start / 0.1)):
        vx += 0.5 * dt * fx
        vy += 0.5 * dt * fy
        x += dt * vx
        y += dt * vy
        fx, fy = force(x, y)
        vx += 0.5 * dt * fx
        vy += 0.5 * dt * fy
    v = np.hypot(vx, vy)
    one_minus_cos = vy**2 / (v * (v + vx))
    sigma = 2 * np.pi * np.sum(b * one_minus_cos) * db
    return sigma * energy**2 / (np.pi * l**2)


x_star = (kappa * a_star)**2
weak_limit = 0.5 * ((1 + x_star) * np.exp(x_star) * exp1(x_star) - 1)
fast = trajectory_integral(100.0)
assert abs(fast / weak_limit - 1) < 0.04
classical = {e: trajectory_integral(e) for e in (1.0, 3.0, 10.0)}

# impurity-limited mobility under three ways of accounting
energy_grid = np.linspace(0.01, 40, 8001)
T_all, L_all, S_all, X_all = shares(energy_grid)
thermal = energy_grid**1.5 * np.exp(-energy_grid)


def mobility(integral):
    tau = 1 / collision_rate(energy_grid, integral)
    mean = simpson(tau * thermal, x=energy_grid) / simpson(thermal, x=energy_grid)
    return sc.e * mean / mass * 1e4


mu_right = mobility(T_all)
mu_double = mobility(T_all + L_all)
mu_missing = mobility(L_all + S_all)
assert mu_double < mu_right < mu_missing

# charge density of a sharp cutoff in q, relative to its peak
x_sharp = np.linspace(0.5, 20, 20001)
sharp = 3 * (np.sin(x_sharp) - x_sharp * np.cos(x_sharp)) / x_sharp**3
x_min = x_sharp[np.argmin(sharp)]
sharp_direct = 3 * quad(lambda s: s * np.sin(s * x_min), 0, 1)[0] / x_min
assert abs(sharp.min() - sharp_direct) < 1e-9 and sharp.min() < 0

# ---------------------------------------------------------------------- output
print(f"relative permittivity: {eps_r:.1f}; mass: {mass_ratio:.2f} m_e")
print(f"valleys: {valleys}; temperature: {temperature:.0f} K")
print(f"donor density: {density_cm3:.1e} cm^-3; allowed depth w: {w:.1f} kT")
print(f"thermal energy kT: {kT / sc.e * 1e3:.2f} meV")
print(f"density / effective band density: {density_cm3 / band_density:.3f}")
print(f"hydrogenic binding energy: {binding / kT:.3f} kT")
print(f"Coulomb length l: {l:.3f} nm")
print(f"Debye length 1/kappa: {1 / kappa:.3f} nm")
print(f"donor spacing N^(-1/3): {N**(-1 / 3):.2f} nm")
print(f"safe Gaussian width a*: {a_star:.3f} nm")
print(f"self-consistent depth at a*: {self_depth:.3f} kT")
for dens in (1e17, 1e18, 5e18):
    nn = dens * 1e-21
    aa = safe_width(np.sqrt(4 * np.pi * l * nn))
    print(f"N = {dens:.0e} cm^-3: a* = {aa:.3f} nm, "
          f"a*/spacing = {aa * nn**(1 / 3):.3f}")
print(f"lattice Green function at origin: {green0:.5f}")
print(f"Gaussian width matching unscreened mesh-point depth: {width_per_h:.4f} h")
for h, number in zip(spacings, trapped):
    print(f"depth-matched Gaussian, h = {h:.2f} nm: trapped electrons = {number:.3f}")
print(f"relative depth error at h = a/2: {mesh_error:.5f}")
print(f"box: {donors} donors, side {box:.2f} nm, h = {h_box:.3f} nm")
for label, (deepest, fraction) in box_result.items():
    print(f"box, {label} donors: deepest well = {deepest:.3f} kT, "
          f"trapped fraction = {fraction:.5f}")
print(f"mesh potential rms: {np.sqrt(variance):.3f} kT")
print(f"variance retained by mesh: {variance / point_variance:.3f}")
print(f"variance from random boxes, q=0 restored: {sampled + 1 / donors:.3f} kT^2")
print(f"variance from formula: {variance:.3f} kT^2")
print(f"wave number at E = 3 kT: {k_ref:.4f} nm^-1")
print(f"full integral I at 3 kT: {total:.4f}")
print(f"mesh share at 3 kT: {mesh / total:.4f}")
print(f"short-range share at 3 kT: {short / total:.4f}")
print(f"cross-term share at 3 kT: {cross / total:.4f}")
print(f"full rate at 3 kT: {collision_rate(e_ref, total):.4e} s^-1")
print(f"residual rate at 3 kT: {collision_rate(e_ref, total - mesh):.4e} s^-1")
print(f"trajectory / weak-scattering rate at 100 kT: {fast / weak_limit:.4f}")
for e, value in classical.items():
    full, in_mesh = shares(e)[:2]
    print(f"E = {e:.0f} kT: mesh/full, Born = {in_mesh / full:.3f}, "
          f"trajectories = {value / full:.3f}")
print(f"mobility, correct accounting: {mu_right:.1f} cm^2/(V s)")
print(f"mobility, mesh plus full rate: {mu_double:.1f} cm^2/(V s)")
print(f"mobility, cross term missing: {mu_missing:.1f} cm^2/(V s)")
print(f"sharp cutoff, lowest charge density / peak: {sharp.min():.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
relative permittivity: 12.0; mass: 0.25 m_e
valleys: 6; temperature: 300 K
donor density: 1.0e+18 cm^-3; allowed depth w: 1.0 kT
thermal energy kT: 25.85 meV
density / effective band density: 0.053
hydrogenic binding energy: 0.914 kT
Coulomb length l: 4.642 nm
Debye length 1/kappa: 4.141 nm
donor spacing N^(-1/3): 10.00 nm
safe Gaussian width a*: 2.077 nm
self-consistent depth at a*: 0.919 kT
N = 1e+17 cm^-3: a* = 2.848 nm, a*/spacing = 0.132
N = 1e+18 cm^-3: a* = 2.077 nm, a*/spacing = 0.208
N = 5e+18 cm^-3: a* = 1.512 nm, a*/spacing = 0.259
lattice Green function at origin: 0.25273
Gaussian width matching unscreened mesh-point depth: 0.2512 h
depth-matched Gaussian, h = 2.00 nm: trapped electrons = 0.179
depth-matched Gaussian, h = 1.00 nm: trapped electrons = 0.371
depth-matched Gaussian, h = 0.50 nm: trapped electrons = 0.560
depth-matched Gaussian, h = 0.25 nm: trapped electrons = 0.708
relative depth error at h = a/2: 0.01280
box: 32 donors, side 31.75 nm, h = 0.992 nm
box, smeared donors: deepest well = 1.299 kT, trapped fraction = 0.00065
box, point donors: deepest well = 6.277 kT, trapped fraction = 0.49177
mesh potential rms: 0.448 kT
variance retained by mesh: 0.358
variance from random boxes, q=0 restored: 0.207 kT^2
variance from formula: 0.201 kT^2
wave number at E = 3 kT: 0.7134 nm^-1
full integral I at 3 kT: 1.3043
mesh share at 3 kT: 0.2579
short-range share at 3 kT: 0.4428
cross-term share at 3 kT: 0.2992
full rate at 3 kT: 3.2404e+12 s^-1
residual rate at 3 kT: 2.4046e+12 s^-1
trajectory / weak-scattering rate at 100 kT: 0.9988
E = 1 kT: mesh/full, Born = 0.409, trajectories = 0.370
E = 3 kT: mesh/full, Born = 0.258, trajectories = 0.248
E = 10 kT: mesh/full, Born = 0.178, trajectories = 0.176
mobility, correct accounting: 1851.5 cm^2/(V s)
mobility, mesh plus full rate: 1467.2 cm^2/(V s)
mobility, cross term missing: 2637.9 cm^2/(V s)
sharp cutoff, lowest charge density / peak: -0.0862
ALL CHECKS PASSED
```
